# Mims ENDOR efficiency and blind spots of a weakly coupled nucleus

## What symmetry fixes

In Mims ENDOR an electron spin receives three microwave pulses, $\pi/2-\tau-\pi/2-T-\pi/2$, and a stimulated echo appears a time $\tau$ after the third. A radio-frequency (rf) pulse in the interval $T$ may flip a neighbouring nucleus and thereby lower the echo. With echo heights $E_{\rm on}$ and $E_{\rm off}$, with and without rf, the efficiency is

$$F=\frac{E_{\rm off}-E_{\rm on}}{2E_{\rm off}},$$

so that $F=1$ would mean a fully inverted echo.

Let the hyperfine coupling $A$ be measured in cycles per second, and let the rf pulse invert one nuclear line perfectly. $F$ is a pure number. Let the electron line be broad and the state stored during $T$ stationary. Let the nuclear spin also keep its projection on the field outside the rf pulse, so that its Larmor frequency, common to both electron states, cancels. The only frequency and time left to build $F$ from are then $A$ and $\tau$, so $F=F(A\tau)$.

For a nucleus of spin $1/2$, the two nuclear orientations shift the electron frequency by $\pm A/2$. Each interval $\tau$ then contributes a phase factor $e^{\pm i\pi A\tau}$. There are two such intervals, so their product is $1$ or $e^{\pm2\pi iA\tau}$, and

$$F=c_0+c_1\cos(2\pi A\tau)+s_1\sin(2\pi A\tau).$$

Exchanging the names of the two nuclear states reverses the sign of $A$. It changes nothing else if the states are equally populated and the rf flips either into the other with equal probability. Hence $F$ is even and $s_1=0$. At $A=0$ the electron cannot sense the flip, so $F(0)=0$ and $c_1=-c_0$:

$$F=c_0\,[1-\cos(2\pi A\tau)].$$

The zeros at integer $A\tau$ are already visible; the constant $c_0$ needs a calculation. The unit matters: for an angular frequency $a=2\pi A$ the condition is $a\tau=2\pi n$. The delay concerned is the one between the first two pulses, not $T$.

## The Hamiltonian and its signs

Take electron spin $S=1/2$ and nuclear spin $I=1/2$, both operators dimensionless, with $\alpha,\beta$ denoting $m_S=\pm1/2$ and $m=\pm1/2$ the nuclear projection. In Gaussian units the moments are $\boldsymbol\mu_e=-g\mu_B\mathbf S$ and $\boldsymbol\mu_n=g_n\mu_N\mathbf I$. Their dipolar energy is

$$\frac{\boldsymbol\mu_e\!\cdot\!\boldsymbol\mu_n-3(\boldsymbol\mu_e\!\cdot\!\hat r)(\boldsymbol\mu_n\!\cdot\!\hat r)}{r^3}
=hT_d\,[3(\mathbf S\!\cdot\!\hat r)(\mathbf I\!\cdot\!\hat r)-\mathbf S\!\cdot\!\mathbf I],\qquad
T_d=\frac{g\mu_Bg_n\mu_N}{hr^3}.$$

The field is along $z$ and $\hat r=(\sin\theta,0,\cos\theta)$. Terms in $S_x,S_y$ oscillate at the electron frequency and are dropped. What remains is

$$hT_dS_z[3\cos\theta(I_x\sin\theta+I_z\cos\theta)-I_z]=h(AS_zI_z+BS_zI_x),$$

$$A=T_d(3\cos^2\theta-1),\qquad B=3T_d\sin\theta\cos\theta .$$

An isotropic contact coupling would add to $A$. With $\Omega$ the electron offset from the microwave frequency and $\nu_I=g_n\mu_NB_0/h$, the working Hamiltonian is

$$H/h=\Omega S_z-\nu_II_z+AS_zI_z .$$

The omission of $B$ requires $|B|\ll2\nu_I-|A|$, so that the terms in $I_z$ dominate in both electron states. This includes the weak-coupling condition $|A|<2\nu_I$, so the nuclear frequencies are $\nu_\alpha=\nu_I-A/2$ and $\nu_\beta=\nu_I+A/2$, with the same sense of precession.

**The rf flip probability.** In the frame rotating with the rf, one manifold has $H/h=\Delta I_z+\nu_1I_x$, where $\Delta$ is the detuning and $\nu_1$ the nutation frequency. Put $\nu_{\rm eff}=\sqrt{\Delta^2+\nu_1^2}$. Since $[2(\Delta I_z+\nu_1I_x)/\nu_{\rm eff}]^2=1$, the exponential series sums to

$$W=\cos(\pi\nu_{\rm eff}t)-i\,\frac{2(\Delta I_z+\nu_1I_x)}{\nu_{\rm eff}}\sin(\pi\nu_{\rm eff}t).$$

The off-diagonal element of $2I_x$ is 1, so the flip probability is

$$P=\frac{\nu_1^2}{\nu_{\rm eff}^2}\sin^2(\pi\nu_{\rm eff}t).$$

On the chosen line $\Delta=0$, and a $\pi$ pulse has $2\nu_1t=1$. In the other manifold $|\Delta|=|A|$.

## First derivation: writing and reading a grating

For fixed $m$ the electron is a two-level system with offset $\Omega_m=\Omega+mA$. Write $\varphi_m=2\pi\Omega_m\tau$. Microwave pulses are ideal rotations by $+\pi/2$ about $x$, which take $z\to-y$ and $y\to z$. Take the initial polarization as $+z$ with unit length; its real sign and size cancel in the ratio of echoes.

After the first pulse the polarization is $-y$. Precession through $\varphi_m$ turns it into $x\sin\varphi_m-y\cos\varphi_m$. The second pulse leaves the $x$ part transverse. This part is dropped, on the assumption that its coherence is lost during $T$. If it were not lost, $T=2\tau$ would have to be avoided, because the third pulse would then refocus it at the time of the stimulated echo. The other part is stored along $z$:

$$\delta_m=-\cos\varphi_m .$$

As a function of electron frequency this is a grating of period $1/\tau$. The gratings of the two nuclear states are displaced from one another by $A$.

Let $\epsilon$ be the initial electron polarization. With unpolarized nuclei, the four populations are

$$p_{\alpha m}=\tfrac14(1+\epsilon\delta_m),\qquad p_{\beta m}=\tfrac14(1-\epsilon\delta_m).$$

The rf flips the nucleus with probability $P_\alpha$ or $P_\beta$:

$$p'_{\alpha m}=(1-P_\alpha)p_{\alpha m}+P_\alpha p_{\alpha,-m},$$

and likewise for $\beta$. Subtracting the two, the constant parts cancel:

$$p'_{\alpha m}-p'_{\beta m}=\tfrac{\epsilon}{4}\big[(2-P_\alpha-P_\beta)\delta_m+(P_\alpha+P_\beta)\delta_{-m}\big].$$

The difference before the rf was $\epsilon\delta_m/2$. The grating therefore changes as

$$\delta_m\to(1-p)\delta_m+p\,\delta_{-m},\qquad p=\tfrac12(P_\alpha+P_\beta).$$

A partial flip also creates nuclear coherence. It does not reach the signal: the third pulse acts on the electron alone, the later evolution is diagonal in $m$, and detection sums over diagonal nuclear elements.

The third pulse turns $\delta_mz$ into $-\delta_my$. After a further $\tau$ its $y$ component is multiplied by $\cos\varphi_m$. Averaging over the two nuclear states and over $\Omega$,

$$E_{\rm on}=\tfrac12\sum_m\big\langle\cos\varphi_m[(1-p)\cos\varphi_m+p\cos\varphi_{-m}]\big\rangle .$$

For a line much broader than $1/\tau$, terms in $2\varphi_m$ and in $\varphi_m+\varphi_{-m}=4\pi\Omega\tau$ average to zero. Because $|\varphi_m-\varphi_{-m}|=2\pi|A|\tau$,

$$\langle\cos^2\varphi_m\rangle=\tfrac12,\qquad
\langle\cos\varphi_m\cos\varphi_{-m}\rangle=\tfrac12\cos(2\pi A\tau).$$

Thus $E_{\rm off}=1/2$ and

$$\frac{E_{\rm on}}{E_{\rm off}}=1-p[1-\cos(2\pi A\tau)]=1-(P_\alpha+P_\beta)\sin^2(\pi A\tau).$$

For one perfectly inverted line, $P_\alpha=1$ and $P_\beta=0$, this gives

$$\boxed{F=\tfrac12\sin^2(\pi A\tau)=\tfrac14[1-\cos(2\pi A\tau)]}$$

and $c_0=1/4$. If at least one flip probability is nonzero, $F$ vanishes if and only if $A\tau=n$, an integer. The displacement $A$ is then a whole number of grating periods $1/\tau$. The two gratings coincide, and exchanging their populations changes nothing.

## Second derivation: comparing nuclear propagators

Now keep the full nuclear state and follow the electron coherence as an operator. Let $U_\alpha,U_\beta$ be the nuclear propagators over $\tau$, with $\Omega$ treated separately, and let $W_\alpha,W_\beta$ be those over $T$, including the rf. Write the density matrix as a $2\times2$ array in the electron states, whose entries are nuclear operators. Start from $\rho=S_z$. Each microwave pulse is

$$R=\frac1{\sqrt2}\begin{pmatrix}1&-i\\-i&1\end{pmatrix}.$$

The first pulse produces $-S_y$, that is $\rho_{\alpha\beta}=i/2$. After the delay,

$$\rho_{\alpha\beta}=\tfrac i2X,\quad \rho_{\beta\alpha}=-\tfrac i2X^\dagger,\quad X=e^{-2\pi i\Omega\tau}U_\alpha U_\beta^\dagger .$$

Multiplying out $R\rho R^\dagger$ gives the stored blocks

$$\rho_{\alpha\alpha}=\tfrac i2(\rho_{\alpha\beta}-\rho_{\beta\alpha})_{\rm before}=-\tfrac14(X+X^\dagger),\qquad \rho_{\beta\beta}=+\tfrac14(X+X^\dagger).$$

The off-diagonal blocks are dropped, on the same assumption as before. The diagonal ones become $W_j\rho_{jj}W_j^\dagger$. The third pulse creates $\rho_{\alpha\beta}=\tfrac i2(\rho_{\alpha\alpha}-\rho_{\beta\beta})$, hence

$$\rho_{\alpha\beta}=-\tfrac i8\sum_{j=\alpha,\beta}W_j(X+X^\dagger)W_j^\dagger .$$

The final delay multiplies this by $e^{-2\pi i\Omega\tau}$, with $U_\alpha$ on the left and $U_\beta^\dagger$ on the right. The signal is $\langle S_y\rangle={\rm Re}(i\,{\rm Tr}\,\rho_{\alpha\beta})$. Averaging over $\Omega$ removes the $X$ term, which carries $e^{-4\pi i\Omega\tau}$, and keeps the $X^\dagger$ term. Cyclic rotation of the trace gives

$$E=\tfrac18\,{\rm Re}\sum_{j}{\rm Tr}\big[U_\beta^\dagger U_\alpha\,W_j\,U_\beta U_\alpha^\dagger\,W_j^\dagger\big].$$

This expression still allows $B\ne0$. For $B=0$ the propagators are functions of $I_z$ and commute. The Zeeman parts cancel, leaving $U_\beta^\dagger U_\alpha=D$ and $U_\beta U_\alpha^\dagger=D^\dagger$ with

$$D=e^{-2\pi iA\tau I_z},\qquad E=\tfrac18\,{\rm Re}\sum_j{\rm Tr}[DW_jD^\dagger W_j^\dagger].$$

In the basis of $I_z$ each trace is $\sum_{mm'}e^{-2\pi iA\tau(m-m')}|W_{j,mm'}|^2$. The two diagonal terms contribute $2(1-P_j)$ and the two off-diagonal terms $2P_j\cos(2\pi A\tau)$. Therefore

$$E_{\rm on}=\tfrac14\sum_j\{1-P_j[1-\cos(2\pi A\tau)]\}
=\tfrac12\big[1-(P_\alpha+P_\beta)\sin^2(\pi A\tau)\big],$$

with $E_{\rm off}=1/2$, as before.

Here a blind spot has a different reading. At $A\tau=n$ the operator $D$ is a rotation of the nuclear spin by $2\pi n$, equal to $(-1)^n$ times the identity. It commutes with any $W_j$, so no rf pulse, whatever its shape or strength, can change the echo in this model.

The argument extends to larger $I$, because $e^{-2\pi inI_z}$ is then also $\pm1$ times the identity. Suppose a quadrupole coupling diagonal in $I_z$ separates the nuclear lines within a manifold. It is the same in both manifolds and so cancels in $D$. Let the rf perfectly invert one such line, $m\leftrightarrow m+1$, in one manifold. Of the two traces, each equal to $2I+1$ without rf, one falls by $2[1-\cos(2\pi A\tau)]$. Hence

$$F=\frac12\,\frac{2[1-\cos(2\pi A\tau)]}{2(2I+1)}=\frac{\sin^2(\pi A\tau)}{2I+1}.$$

This returns the boxed result at $I=1/2$. The blind spots stay in place while the maximum falls.

## What each derivation assumes

Both derivations use ideal microwave pulses, unpolarized nuclei, a broad electron line, loss of electron coherence during $T$, and detection at the echo centre. Neither contains relaxation.

The first also needs $m$ to be conserved outside the rf pulse. Separate packets $\Omega_m$ then exist, and the effect of the rf is a matter of two probabilities. In return it shows the spectral grating directly.

The second makes that restriction at its last stage. With $B\neq0$ the nuclear axes differ in the two manifolds, $U_\alpha$ and $U_\beta$ no longer commute, and the general trace replaces the sine law. Integer $A\tau$ then no longer guarantees a zero.

## Limits and choice of delay

For $|A|\tau\ll1$,

$$F\simeq\tfrac12(\pi A\tau)^2 .$$

This is the blind spot $n=0$, a central hole at $\nu_I$ in the spectrum. It hides the weakest couplings, and a longer $\tau$ narrows it. The prefactor $\tfrac12$ holds only while the rf addresses one line, $|A|\gg\nu_1$. At the very centre of the hole $|A|\ll\nu_1$, both manifolds flip, and $F\to(\pi A\tau)^2$.

In the opposite limit for the rf, $\nu_1\gg|A|$, one pulse flips the nucleus in both manifolds. Then $P_\alpha+P_\beta\to2$ and $F\to\sin^2(\pi A\tau)$, twice the one-line value. For $A=0.1$ MHz, $\tau=2$ µs, $\nu_1=1$ MHz and a 0.5 µs pulse, simulation gives a factor 1.990. This illustrates the limit rather than usual practice: for a proton, $\nu_1=1$ MHz needs a rotating rf field of about 235 G.

The delay cannot grow without cost. If both echoes decay as $e^{-2\tau/T_m}$, $F$ is unchanged but the absolute difference signal is proportional to $s(\tau)=\sin^2(\pi A\tau)e^{-2\tau/T_m}$. Setting its derivative to zero and dividing by $2\sin(\pi A\tau)\,e^{-2\tau/T_m}$ gives

$$\pi A\cos(\pi A\tau)=\frac{\sin(\pi A\tau)}{T_m}
\quad\Rightarrow\quad \tan(\pi A\tau)=\pi AT_m ,$$

taken on the rising half of the first lobe, $0<A\tau<1/2$, for $A>0$.

A coupling lost at $\tau=1/A$ is recovered at $1.5\tau$, where $F=\tfrac12\sin^2(3\pi/2)=\tfrac12$, provided the echo survives the longer delay. The two delays still share the blind spots at $A=0$ and at every integer multiple of $2/\tau$.

## A proton above a silicon dangling bond

Place a proton in the oxide 0.50 nm above a dangling-bond atom at a Si/SiO$_2$ interface, on the bond axis. The field is 3500 G at $30^\circ$ to that axis. The dipolar constant is $T_d=0.6325$ MHz, so

$$A=0.6325\,(3\times0.75-1)=0.791\ {\rm MHz},\qquad
B=0.6325\times3\times0.5\times0.866=0.822\ {\rm MHz}.$$

With $\nu_I=14.902$ MHz and $B$ neglected, the nuclear lines lie at $14.902\mp0.395$, or 14.507 and 15.297 MHz. The coupling $B$ raises both by about 0.006 MHz, which is small beside the rf nutation frequency of 0.05 MHz used below. The first blind delay is $1/A=1.265$ µs, or 1265 ns, and the next is 2.530 µs. Half the first, 0.632 µs, gives the full $F=0.5$.

A 10 µs rf $\pi$ pulse has $\nu_1=0.05$ MHz. It flips the $\alpha$ manifold fully and the $\beta$ manifold with probability 0.00023. This small second flip explains the simulated $F=0.5001$ at the maximum.

The simulation evolves the four-level density matrix and sums over electron offsets. In six cases, covering both signs of $A$, weak and hard rf pulses and added waiting time in $T$, its echo ratio agreed with the derived law to $2.4\times10^{-11}$. A search for the minimum of the simulated effect found the first two blind delays at 1.2648 and 2.5296 µs, equal to $n/A$ at the printed precision. At $2\pi A\tau=1$, by contrast, $F=0.115$: an integer product with the angular frequency is not a blind spot.

For $T_m=4$ µs, $\pi AT_m=9.94$ and the best delay is $\arctan(9.94)/(\pi A)=0.592$ µs. There $F=0.495$, and 74% of the echo remains. At this fixed delay $F$ first reaches half its maximum at $A=1/(4\tau)=0.422$ MHz. With the angle also held fixed, $A\propto r^{-3}$ gives the distance $0.50\,(0.791/0.422)^{1/3}=0.616$ nm.

## How far a real interface departs from this

The field and pulse lengths are round values in the regime of pulsed X-band work. The temperature of 10 K, $T_m$, and $T_1=100$ µs are likewise chosen, not measured. The defect density of $10^{12}$ cm$^{-2}$ is roughly that of an unpassivated interface; hydrogen passivation lowers it greatly. Whether a given sample holds enough spins to detect is a separate question. The example also sets the contact coupling to zero. A full electron spin in the hydrogen 1s orbital has a contact coupling of about 1420 MHz, so a share of only about 0.06% there would match $A$ in size. Even without contact coupling, a point electron at one sharp distance is a strong assumption. If each atom's share is still treated as a point, moving 20% of the spin density to the three back-bonded atoms lowers $A$ from 0.791 to 0.700 MHz and moves the first blind delay from 1.265 to 1.429 µs, 13% later. The shape of the dangling orbital acts the other way. It leans away from the back bonds, toward the proton, and a point electron displaced by 0.05 nm in that direction would raise $A$ by a factor $(0.50/0.45)^3=1.37$. Taken together, these two estimates raise $A$ to about 0.93 MHz, but the 20% share and the 0.05 nm shift are chosen for illustration and do not replace a computed spin density. A PBE spin density for a small unrelaxed Si$_4$H$_9$ cluster, itself a crude model of the interface, is slightly negative on the back-bonded atoms and gives 1.06 to 1.08 MHz in two small basis sets. A distance read from a blind spot is therefore no better than the spin-density model. It also depends on the angle: near $30^\circ$, an error of $1^\circ$ changes $A$ by 3.6% and the distance by 1.2%. If the rf perfectly inverts the nuclear line of every coupling present, an rms distance spread of 0.02 nm raises $F$ at the nominal blind delay from zero to 0.063, 13% of the maximum: since $\delta A/A\simeq-3\,\delta r/r$, the couplings spread by about 12% and their zeros do not coincide. The 10 µs pulse above is too selective for this. The $\alpha$ line shifts by $\delta A/2$, about 0.05 MHz rms, which is as large as $\nu_1$, so that pulse misses much of the spread and would show a smaller rise.

The two other simulated effects, the coupling $B$ and finite microwave pulses, move the result less. Although $B$ is slightly larger than $A$, it is small beside $\nu_I$. Between 0.2 and 2 µs it changes $F$ by at most 0.0014 on the sampled delays, with nuclear coherence averaged out during $T$. Microwave pulses of 16 ns, acting on a line of 10 MHz rms width, shift the first blind delay between pulse centres to 1.261 µs, 0.3% earlier, for detection at the echo maximum; reading the echo 10 ns later or earlier moves this value by about 5 ns in the opposite direction. The nuclear polarization is $3.6\times10^{-5}$, so equal nuclear populations are a good approximation. Relaxation of the observed spins with the chosen $T_1$ would by itself leave 90% of the echo after the 10 µs rf interval. Two defects 10 nm apart, the inverse square root of the density, have a dipolar coupling scale of 0.052 MHz. In a random layer the mean distance to the nearest neighbour is only half as large, and there the scale is eight times higher, 0.42 MHz. These couplings are not simulated. They lower the echo in two ways. A neighbour with secular coupling $D$ that relaxes during $T$ acts like the flipped nucleus, but with the chosen $T_1$ it flips with probability only $\tfrac12(1-e^{-0.1})=0.048$. The larger loss is instantaneous diffusion: the microwave pulses also rotate the neighbours, and with ideal pulses each neighbour multiplies the echo by $\cos^2(\pi D\tau)$. Over the best delay of 0.592 µs, 0.42 MHz amounts to a quarter of a cycle, so a neighbour coupled that strongly halves the echo. Averaged over a random layer of this density with the dipolar angular factor, relaxing neighbours leave about 95% of the echo and pulsed neighbours about 60%, less than the 74% the chosen $T_m$ implies. The best delay and the remaining 74% therefore belong to that $T_m$, not to this defect density. The numerical output lists the simulated values with their inputs.

## Table of computed values

```
field = 3500 G, temperature = 10 K
proton distance = 0.50 nm
angle of field to bond axis = 30 deg
electron frequency = 9808.7 MHz
proton Larmor frequency nu_I = 14.9021 MHz
dipolar constant T_d = 0.6325 MHz
secular coupling A = 0.7906 MHz
pseudosecular coupling B = 0.8217 MHz
nuclear line, alpha = 14.5068 MHz
nuclear line, beta = 15.2974 MHz
rf pi pulse = 10.0 us, nu1 = 0.0500 MHz
flip probability, alpha = 1.00000
flip probability, beta = 0.00023
largest error of echo-ratio law = 2.4e-11
blind delay n=1, formula = 1.2648 us
blind delay n=2, formula = 2.5296 us
blind delay n=3, formula = 3.7944 us
blind delay n=1, simulated = 1.2648 us
blind delay n=2, simulated = 2.5296 us
A*tau=0.25: tau=0.3162 us, F ideal=0.2500, sim=0.2501
A*tau=0.50: tau=0.6324 us, F ideal=0.5000, sim=0.5001
A*tau=0.75: tau=0.9486 us, F ideal=0.2500, sim=0.2501
A*tau=1.00: tau=1.2648 us, F ideal=0.0000, sim=0.0000
delay with 2 pi A tau = 1: 0.2013 us
simulated F at that delay = 0.1150
hard rf pulse: F relative to one line = 1.990
echo decay time T_m = 4.0 us
best delay with decay = 0.5920 us
ideal F at best delay = 0.4950
echo left at best delay = 0.744
coupling at half maximum F = 0.4223 MHz
distance for that coupling = 0.616 nm
NEGLECTED EFFECTS
pseudosecular modulation depth = 0.00304
largest change of F from B, 0.2-2 us = 0.00136
microwave pi/2 pulse = 16 ns
rms electron linewidth = 10 MHz
blind delay, finite pulses, centres = 1.2611 us
F left there = 0.000003
spin share on back atoms = 0.20
back-bond length = 0.235 nm
A with that share = 0.6998 MHz
blind delay with that share = 1.4291 us
rms distance spread = 0.020 nm
F at nominal blind delay with spread = 0.0632
defect density = 1.0e+12 cm^-2
mean defect spacing = 10.0 nm
electron-electron coupling = 0.0520 MHz
electron T_1 = 100 us
echo left after rf interval = 0.905
nuclear polarization = 3.58e-05
```
